# Where does the Pauli exclusion potential of the classical-map HNC come from?

**Question**

The classical-map hypernetted chain (CHNC) replaces the electron gas by a classical fluid in which electrons of parallel spin repel through a "Pauli exclusion potential". How is this potential derived from the ideal Fermi gas, and why is it not simply $-\ln g_0$, with $g_0$ the ideal pair distribution? What does it become at $T=0$ and at high temperature, and which temperature goes where once the Coulomb repulsion is added? I would like to see numbers for electrons in dense hydrogen at $r_s$ = 1.5 and $k_BT$ = 10 eV.

**Answer**

The potential solves an inverse problem. We calculate the pair distribution of the ideal Fermi gas quantum mechanically, and then find the classical pair potential for which the hypernetted-chain (HNC) equations return that distribution.

### 1. Premises and conventions

**The electrons** are nonrelativistic, of mass $m$, and form a uniform, unpolarised, three-dimensional gas in the thermodynamic limit. The total density is $n=3/[4\pi(r_sa_0)^3]$, with $a_0$ the Bohr radius. For each spin $\sigma$,

$$n_\sigma=\frac n2=\frac{k_F^3}{6\pi^2},\qquad E_F=\frac{\hbar^2k_F^2}{2m},\qquad \theta=\frac{k_BT}{E_F},\qquad \lambda^2=\frac{2\pi\hbar^2}{mk_BT}=\frac{4\pi}{\theta k_F^2}.$$

**The reference system** is this gas without interactions, in the grand canonical ensemble at the physical temperature $T$.

**The classical fluid** has two species, one for each spin, with pair distributions $g_{\sigma\sigma'}=1+h_{\sigma\sigma'}$. The Ornstein–Zernike relation defines its direct correlation functions $c_{\sigma\sigma'}$:

$$h_{\sigma\sigma'}(r)=c_{\sigma\sigma'}(r)+\sum_\tau n_\tau\int d^3r'\,c_{\sigma\tau}(|\mathbf r-\mathbf r'|)\,h_{\tau\sigma'}(r').\tag{1}$$

We adopt the HNC closure, which sets the bridge function to zero:

$$g_{\sigma\sigma'}=\exp\left[-u_{\sigma\sigma'}+h_{\sigma\sigma'}-c_{\sigma\sigma'}\right].\tag{2}$$

Here $u_{\sigma\sigma'}$ is the pair energy divided by the thermal energy of the classical fluid.

**The Pauli potential** $\beta P(r)$ is defined as the parallel-spin $u$ for which (1) and (2) reproduce the pair distributions of the reference system. Read $\beta P$ as a single dimensionless function; it keeps its meaning at $T=0$.

Fourier transforms are $\tilde a(k)=\int d^3r\,e^{-i\mathbf k\cdot\mathbf r}a(r)$. With $x=k_Fr$ and $y=k/k_F$, the angular integration for any isotropic function $A$ gives

$$\frac1{n_\sigma}\int\frac{d^3k}{(2\pi)^3}e^{i\mathbf k\cdot\mathbf r}A=\frac3{4\pi}\int d^3y\,e^{i\mathbf y\cdot\mathbf x}A=\frac3x\int_0^\infty y\sin(xy)\,A(y)\,dy.\tag{3}$$

### 2. The ideal Fermi gas

A plane-wave state has the occupation

$$f(y)=\frac1{e^{y^2/\theta-\eta}+1},\qquad \eta=\frac{\mu}{k_BT},$$

where $\mu$ is the chemical potential. Expanding the field operator $\psi_\sigma$ in plane waves and using (3) gives the normalised one-body density matrix

$$F(r)=\frac{\langle\psi_\sigma^\dagger(\mathbf r)\psi_\sigma(0)\rangle}{n_\sigma}=\frac3x\int_0^\infty y\sin(xy)f(y)\,dy.\tag{4}$$

The condition $F(0)=1$, that is $3\int_0^\infty y^2f\,dy=1$, fixes $\eta$. With $y=\sqrt\theta\,t$ it reads

$$\frac4{\sqrt\pi}\int_0^\infty\frac{t^2\,dt}{e^{t^2-\eta}+1}=\frac{4}{3\sqrt\pi\,\theta^{3/2}}=n_\sigma\lambda^3.\tag{5}$$

The Hamiltonian is quadratic in the fields, so Wick's theorem applies. The pair density splits into a direct term and an exchange term, which has a minus sign and requires equal spins:

$$n_\sigma n_{\sigma'}g_{\sigma\sigma'}(r)=\langle\psi_\sigma^\dagger(\mathbf r)\psi_{\sigma'}^\dagger(0)\psi_{\sigma'}(0)\psi_\sigma(\mathbf r)\rangle=n_\sigma n_{\sigma'}-\delta_{\sigma\sigma'}\,n_\sigma^2F(r)^2.$$

Opposite spins are therefore uncorrelated, $h_{\uparrow\downarrow}=0$, while for parallel spins

$$g_0=1-F^2,\qquad h_0=-F^2.\tag{6}$$

By (4), $F$ is an average of $\sin(xy)/(xy)$ with a non-negative weight. Hence $|F|<1$ for $r>0$, and $\ln g_0$ exists there.

The parallel-spin structure factor is $S_0=1+n_\sigma\tilde h_0$. The transform of the product $F^2$ is a convolution, so

$$S_0(y)=1-D(y),\qquad D(y)=\frac3{4\pi}\int d^3w\,f(w)\,f(|\mathbf w+\mathbf y|).\tag{7}$$

To reduce this to one integral, replace the polar angle by $v=|\mathbf w+\mathbf y|$. Then $d^3w=2\pi wv\,dw\,dv/y$, with $v$ running from $|w-y|$ to $w+y$. An antiderivative of $vf(v)$ is $-\tfrac\theta2\ln(1+e^{\eta-v^2/\theta})$, which gives

$$D(y)=\frac{3\theta}{4y}\int_0^\infty w\,f(w)\,\ln\frac{1+e^{\eta-(w-y)^2/\theta}}{1+e^{\eta-(w+y)^2/\theta}}\,dw.\tag{8}$$

For $T>0$, put $z=e^\eta$. The Cauchy–Schwarz inequality applied to (7), followed by $f(w)\le f(0)$, yields

$$0\le D(y)\le D(0)=3\int_0^\infty w^2f^2\,dw\le f(0)=\frac z{1+z}.\tag{9}$$

Thus $S_0\ge1/(1+z)>0$, and we may divide by $S_0$.

### 3. Inverting the HNC equations

In Fourier space the convolution in (1) becomes a product. With $h_{\uparrow\downarrow}=0$, the opposite-spin equation is

$$0=\tilde c_{\uparrow\downarrow}\,(1+n_\sigma\tilde h_0)=\tilde c_{\uparrow\downarrow}\,S_0.$$

So $c_{\uparrow\downarrow}=0$, and (2) gives $u_{\uparrow\downarrow}=0$: no Pauli potential acts between opposite spins.

The parallel-spin equation reduces to $\tilde h_0=\tilde c_0(1+n_\sigma\tilde h_0)=\tilde c_0S_0$. Inserting $\tilde h_0=(S_0-1)/n_\sigma$ gives

$$\tilde c_0(k)=\frac1{n_\sigma}\left(1-\frac1{S_0(k)}\right).\tag{10}$$

Every function in (2) except the potential is now known. Taking the logarithm,

$$\boxed{\;\beta P(r)=-\ln g_0(r)+h_0(r)-c_0(r)\;}\tag{11}$$

No step involved a choice, so this solution is unique within the HNC closure.

Call $N_0=h_0-c_0$ the indirect term; by (1) it is the correlation passed on through other particles. Its transform is

$$\tilde N_0=\frac1{n_\sigma}\left(S_0-2+\frac1{S_0}\right)=\frac{D^2}{n_\sigma(1-D)}.$$

Transforming back with (3) puts (11) into a form ready for evaluation:

$$\beta P=-\ln(1-F^2)+N_0,\qquad N_0=\frac3x\int_0^\infty y\sin(xy)\,\frac{D^2}{1-D}\,dy.\tag{12}$$

Since (5) makes $\eta$ a function of $\theta$, the two variables $k_Fr$ and $\theta$ determine $\beta P$.

This also answers your question about $-\ln g_0$. That function is the potential of mean force, which already contains the effect of the surrounding particles. For it to serve as the pair potential, (2) would require $N_0=0$, whereas $\tilde N_0$ is positive wherever $D$ is nonzero.

### 4. Zero temperature

At $T=0$ the occupation is $1$ for $y<1$ and $0$ beyond, and (4) gives

$$F=\frac{3(\sin x-x\cos x)}{x^3}.$$

By (7), $D$ is the overlap volume of two unit spheres a distance $y$ apart, divided by the volume of one. The overlap consists of two equal caps, so for $y\le2$

$$D=\frac32\int_{y/2}^1(1-t^2)\,dt=1-\frac{3y}4+\frac{y^3}{16}=\left(1-\frac y2\right)^2\left(1+\frac y4\right),$$

and $D=0$ for $y>2$. Below $y=2$, then, $S_0=y(12-y^2)/16$. It is positive for $y>0$, and the $1/k$ singularity of (10) is integrable in three dimensions, so the inversion goes through. Equation (12) becomes

$$N_0=\frac3x\int_0^2G(y)\sin(xy)\,dy,\qquad G(y)=\frac{16\,(1-y/2)^4(1+y/4)^2}{12-y^2}.\tag{13}$$

The function $G$ is smooth on this interval, and its expansion at the origin is $G=\tfrac43-2y+\tfrac{31}{36}y^2+\dots$ Four integrations by parts give

$$\int_0^2G\sin(xy)\,dy=\left[-\frac{G\cos xy}{x}+\frac{G'\sin xy}{x^2}+\frac{G''\cos xy}{x^3}-\frac{G'''\sin xy}{x^4}\right]_0^2+\frac1{x^4}\int_0^2G''''\sin(xy)\,dy.$$

The upper limit contributes nothing to the bracket, because $G$ has a fourth-order zero at $y=2$. One more integration by parts shows that the last term is $O(x^{-5})$. With $G(0)=\tfrac43$ and $G''(0)=\tfrac{31}{18}$,

$$N_0=\frac4{x^2}-\frac{31}{6x^4}+O(x^{-6}).$$

The other term of (12) is $-\ln(1-F^2)=9\cos^2x/x^4+O(x^{-5})$. Adding the two,

$$\beta P=\frac{4}{(k_Fr)^2}+\frac{9\cos^2(k_Fr)-\tfrac{31}6}{(k_Fr)^4}+O\!\left((k_Fr)^{-5}\right)\qquad(T=0,\ k_Fr\to\infty).\tag{14}$$

The inverse-square tail comes from the indirect term. Its coefficient $3G(0)=4$ is set by the slope of $S_0\simeq3k/(4k_F)$ at small $k$.

### 5. Finite temperature and the limit $\theta\gg1$

For $T>0$, $f$ is a smooth function of the wave vector that decays, with all its derivatives, faster than any power. Convolution and Fourier transformation preserve this property. So does division by $S_0$, which (9) keeps away from zero. Both terms of (12) therefore fall faster than any power of $r$, and the inverse-square tail is absent at nonzero temperature.

The indirect term can be bounded. Since $D=-n_\sigma\tilde h_0$, transforming back at $r=0$ gives $3\int_0^\infty y^2D\,dy=-h_0(0)=1$. Using $|\sin xy|\le xy$ and (9) in (12),

$$|N_0(r)|\le\frac{D(0)}{1-D(0)}\;3\int_0^\infty y^2D\,dy=\frac1{S_0(0)}-1\le z.\tag{15}$$

Now let $\theta\to\infty$. The left side of (5) is positive and increases with $\eta$, while the right side tends to zero, so $z\to0$. By (15), $N_0$ vanishes uniformly in $r$.

The occupation lies between $ze^{-y^2/\theta}/(1+z)$ and $ze^{-y^2/\theta}$, so it approaches a Gaussian. The factor $z$ cancels when (4) is divided by its normalisation:

$$F\to\frac{\int_0^\infty y\sin(xy)\,e^{-y^2/\theta}\,dy}{x\int_0^\infty y^2e^{-y^2/\theta}\,dy}=e^{-\theta x^2/4}=e^{-\pi r^2/\lambda^2}.$$

Squaring doubles the exponent, and at fixed $r/\lambda>0$

$$\beta P\to-\ln\left[1-e^{-2\pi r^2/\lambda^2}\right]\qquad(\theta\gg1).\tag{16}$$

At short distance, for any $\theta$, expanding the sine in (4) gives $F\simeq1-\langle y^2\rangle x^2/6$, with $\langle y^2\rangle=3\int_0^\infty y^4f\,dy$. Hence $g_0\simeq\langle y^2\rangle x^2/3$. The indirect term is bounded, by (13) or (15), so $\beta P=-2\ln(k_Fr)+O(1)$ as $r\to0$. This logarithmic core keeps parallel spins from coinciding.

### 6. Adding the Coulomb repulsion

The inversion fixes the product $\beta P$ and leaves the temperature of the classical fluid open. The Coulomb term needs that temperature, and the classical map supplies it by a further postulate:

$$T_{cf}=\sqrt{T^2+T_q^2},\qquad u_{\sigma\sigma'}(r)=\delta_{\sigma\sigma'}\,\beta P(r)+\frac{V(r)}{k_BT_{cf}}.\tag{17}$$

The "quantum temperature" $T_q>0$ is a parameter of the map, to be specified at each density. I take $V=e^2/(4\pi\varepsilon_0r)$, without short-distance smoothing, in a uniform neutralising background. The rule gives $T_{cf}=T_q$ at $T=0$, so the Coulomb term stays finite there, and $T_{cf}/T\to1$ for $T\gg T_q$.

Inserting (17) and (11) into (2) gives, for parallel spins,

$$g_{\sigma\sigma}=g_0\exp\left[-\frac{V}{k_BT_{cf}}+(h_{\sigma\sigma}-c_{\sigma\sigma})-(h_0-c_0)\right].$$

With $V$ switched off, the ideal distributions solve the equations for any $T_{cf}$. For these to be the distributions of the reference system, **$\beta P$ must be evaluated at the physical temperature $T$, while the Coulomb energy is divided by $k_BT_{cf}$**. As an energy in the classical fluid, the Pauli potential is $k_BT_{cf}$ times the function (11).

Equations (10)–(16) rest on the premises of section 1. The interacting map rests in addition on the postulate (17).

### 7. Electrons in dense hydrogen

Model the hydrogen as fully ionised, with the protons smeared into the uniform background. At $r_s$ = 1.5 the electron density is 4.77 × 10²³ cm⁻³, so that $k_F$ = 2.42 Å⁻¹ and $E_F$ = 22.3 eV. At $k_BT$ = 10 eV we have $\theta$ = 0.449, $\lambda$ = 2.19 Å and $n_\sigma\lambda^3$ = 2.50.

Solving (5) gives $\eta$ = 1.77. Then (9) gives $S_0(0)$ = 0.547, and (15) limits the indirect term to at most 0.828.

For the Coulomb term I assume the round model value $k_BT_q$ = 18 eV, which gives $k_BT_{cf}$ = 20.6 eV. The table follows from (4), (8), (12) and (17). Its last two columns depend on the assumed $T_q$ and are results of this model; the other columns are independent of $T_q$.

| $k_Fr$ | $r$ (Å) | $g_0$ | $-\ln g_0$ | $h_0-c_0$ | $\beta P$ | $u_{\uparrow\downarrow}=V/k_BT_{cf}$ | $u_{\uparrow\uparrow}$ |
|---|---|---|---|---|---|---|---|
| 1/2 | 0.207 | 0.077 | 2.565 | 0.225 | 2.790 | 3.382 | 6.171 |
| 1 | 0.414 | 0.276 | 1.287 | 0.200 | 1.487 | 1.691 | 3.178 |
| 2 | 0.827 | 0.738 | 0.303 | 0.124 | 0.427 | 0.845 | 1.273 |
| 3 | 1.24 | 0.963 | 0.038 | 0.056 | 0.095 | 0.564 | 0.658 |
| 4 | 1.65 | 1.000 | 0 | 0.020 | 0.020 | 0.423 | 0.443 |

At $k_Fr=1$ the larger part of $\beta P$ is $-\ln g_0$, whereas at $k_Fr=4$ it is the indirect term. With the assumed $T_q$, the Coulomb term exceeds the Pauli term at each listed distance.

At $k_Fr=2$, the zero-temperature potential obtained with (13) is 1.082, and the high-temperature form (16) gives 0.523. Both lie above the value $\beta P$ = 0.427 that the full inversion gives at this density and temperature.